# Finite-field polarizabilities: optimal step and Romberg extrapolation: test program

```python
"""Finite-field polarizabilities: truncation, noise, optimum and Romberg.

Result under test: with E(F) = sum_n e_n F^n and p_n = -n! e_n
(p_2 = alpha, p_3 = beta, p_4 = gamma), central differences on the fields
h, a h, a^2 h, ... followed by m Romberg columns have, to leading order
in the truncation error, the error bound
    B(h) = C h^p + A eps / h^n,   p = 2 m + 2,
with minimum at h* = (n A eps / (p C))^(1/(n+p)).
n: order of derivative; a: ladder ratio; eps: largest energy error;
C: magnitude of the leading truncation coefficient;
A: sum of absolute energy weights.
Atomic units are used unless a printed label says otherwise.
"""
import math
import numpy as np
import mpmath as mp
from numpy.polynomial.polynomial import polyval
from scipy import constants
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, ao2mo, mcscf

NAMES = {2: "alpha", 3: "beta", 4: "gamma"}


def difference_column(n, fields, a, zero, plus, minus):
    """Central-difference estimates of p_n, one for each usable field."""
    if n == 2:
        return -(plus + minus - 2 * zero) / fields**2
    if n == 3:
        odd = plus - minus
        return -3 * (odd[1:] - odd[:-1] * a) / (
            fields[:-1]**3 * (a * (a * a - 1)))
    even = plus + minus - 2 * zero
    return -12 * (even[1:] - even[:-1] * (a * a)) / (
        fields[:-1]**4 * (a * a * (a * a - 1)))


def romberg(column, a):
    """table[m][k]: m extrapolations, smallest field is rung k."""
    table = [column]
    for m in range(1, len(column)):
        previous, factor = table[-1], a**(2 * m)
        table.append((previous[:-1] * factor - previous[1:]) / (factor - 1))
    return table


def rung_count(n, m):
    return m + 1 if n == 2 else m + 2


def energy_weights(n, m, a):
    """Response of the extrapolated p_n to each unit energy error, h = 1."""
    rungs = rung_count(n, m)
    fields = float(a)**np.arange(rungs)
    weights = []
    for unit in np.eye(2 * rungs + 1):
        column = difference_column(n, fields, a, unit[0],
                                   unit[1:rungs + 1], unit[rungs + 1:])
        weights.append(romberg(column, a)[m][0])
    return np.array(weights)


def truncation_coefficient(n, m, a, series):
    """Signed coefficient of h^(2m+2) after m Romberg columns."""
    geometry = 1.0 if n == 2 else (a**(2 * m + 4) - 1) / (a * a - 1)
    return ((-1)**m * a**(m * (m + 1)) * geometry
            * (-math.factorial(n)) * series[n + 2 * m + 2])


def optimum(n, m, coefficient, amplification, eps):
    p = 2 * m + 2
    h = (n * amplification * eps / (p * abs(coefficient)))**(1 / (n + p))
    return h, (1 + p / n) * abs(coefficient) * h**p


def perturbation_series(h0, v, order):
    """Rayleigh-Schroedinger coefficients of the lowest level of h0 + F v."""
    levels, vectors = np.linalg.eigh(h0)
    w = vectors.T @ v @ vectors
    first = w[0, 0]
    w = w - first * np.eye(len(w))
    resolvent = np.zeros(len(w))
    resolvent[1:] = 1 / (levels[0] - levels[1:])
    psi = [np.eye(len(w))[0]]
    series = np.zeros(order + 1)
    for n in range(1, order + 1):
        source = w @ psi[n - 1]
        series[n] = source[0]
        for k in range(2, n):
            source = source - series[k] * psi[n - k]
        psi.append(resolvent * source)
    series[0], series[1] = levels[0], first
    return series


# Romberg weights: recursion against interpolation at zero squared field
for a in (1.5, 2.0):
    for m in (1, 2, 3):
        weights = romberg(np.eye(m + 1), a)[m][0]
        lagrange = [math.prod(a**(2*i) / (a**(2*i) - a**(2*j))
                              for i in range(m + 1) if i != j)
                    for j in range(m + 1)]
        assert np.allclose(weights, lagrange, rtol=1e-11)
        for n in NAMES:
            actual = np.abs(energy_weights(n, m, a)).sum()
            limit = np.abs(energy_weights(n, 0, a)).sum() * math.prod(
                (a**(2*i) + a**(-n)) / (a**(2*i) - 1)
                for i in range(1, m + 1))
            if n == 3:
                assert abs(actual / limit - 1) < 1e-11
            else:
                assert actual < limit * (1 - 1e-6)

# Two-state model with closed-form energy, evaluated in high precision
mp.mp.dps = 90
gap, coupling, dipole_change = mp.mpf(2) / 5, mp.mpf(1), mp.mpf(5)


def model_energy(field):
    d = gap - dipole_change * field
    return d / 2 - mp.sqrt(d * d / 4 + (coupling * field)**2)


model_exact = {
    2: 2 * coupling**2 / gap,
    3: 6 * coupling**2 * dipole_change / gap**2,
    4: 24 * coupling**2 * (dipole_change**2 - coupling**2) / gap**3}
model_series = perturbation_series(
    np.diag([0.0, float(gap)]),
    np.array([[0.0, -float(coupling)],
              [-float(coupling), -float(dipole_change)]]), 12)
for n in NAMES:
    assert abs(-math.factorial(n) * model_series[n]
               / float(model_exact[n]) - 1) < 1e-11


def model_error(n, m, a, h):
    ratio = mp.mpf(a)
    fields = np.array([mp.mpf(h) * ratio**k
                       for k in range(rung_count(n, m))], dtype=object)
    plus = np.array([model_energy(f) for f in fields], dtype=object)
    minus = np.array([model_energy(-f) for f in fields], dtype=object)
    column = difference_column(n, fields, ratio, model_energy(mp.mpf(0)),
                               plus, minus)
    return float(romberg(column, ratio)[m][0] - model_exact[n])


for a in (1.5, 2.0):
    for n in NAMES:
        for m in (0, 1, 2):
            c = truncation_coefficient(n, m, a, model_series)
            h = 1e-5
            assert abs(model_error(n, m, a, h) / (c * h**(2*m + 2)) - 1) < 1e-3
            amp, tiny = np.abs(energy_weights(n, m, a)).sum(), 1e-30
            h_best, b_best = optimum(n, m, c, amp, tiny)
            search = minimize_scalar(
                lambda x: math.log(abs(model_error(n, m, a, math.exp(x)))
                                   + amp * tiny / math.exp(n * x)),
                bounds=(math.log(h_best / 3), math.log(3 * h_best)),
                method="bounded", options={"xatol": 1e-6})
            assert abs(math.exp(search.x) / h_best - 1) < 0.01
            assert abs(math.exp(search.fun) / b_best - 1) < 0.01

# LiH: frozen Li core, two valence electrons in all remaining orbitals
bond = 3.0
mol = gto.M(atom=f"Li 0 0 0; H 0 0 {bond}", unit="Bohr",
            basis="6-31g**", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
core, active = mf.mo_coeff[:, :1], mf.mo_coeff[:, 1:]
n_active = active.shape[1]
core_density = 2 * core @ core.T
coulomb, exchange = mf.get_jk(mol, core_density)
core_potential = coulomb - exchange / 2
hcore, z_ao = mf.get_hcore(), mol.intor("int1e_r")[2]
core_energy = mol.energy_nuc() + np.sum(
    core_density * (hcore + core_potential / 2))
one_body = active.T @ (hcore + core_potential) @ active
z_active = active.T @ z_ao @ active
repulsion = ao2mo.restore(1, ao2mo.kernel(mol, active), n_active)
identity = np.eye(n_active)
pair_h = (np.kron(one_body, identity) + np.kron(identity, one_body)
          + repulsion.transpose(0, 2, 1, 3).reshape(n_active**2, -1))
pair_z = np.kron(z_active, identity) + np.kron(identity, z_active)
singlets = []
for i in range(n_active):
    for j in range(i, n_active):
        vector = np.zeros((n_active, n_active))
        vector[i, j] = vector[j, i] = 1.0
        singlets.append(vector.ravel() / np.linalg.norm(vector))
singlets = np.array(singlets).T
nuclear_z = float(mol.atom_charges() @ mol.atom_coords()[:, 2])
unit_matrix = np.eye(singlets.shape[1])
h_free = singlets.T @ pair_h @ singlets + core_energy * unit_matrix
v_field = singlets.T @ pair_z @ singlets + unit_matrix * (
    np.sum(core_density * z_ao) - nuclear_z)


def energy(field):
    return np.linalg.eigvalsh(h_free + field * v_field)[0]


for field in (0.0, 0.004):
    check = mcscf.CASCI(mf, n_active, 2)
    check.verbose = 0
    check.canonicalization = False
    check.get_hcore = lambda *args, f=field: hcore + f * z_ao
    casci_energy = check.kernel(mf.mo_coeff)[0] - field * nuclear_z
    assert abs(casci_energy - energy(field)) < 1e-7

order = 60
series = perturbation_series(h_free, v_field, order)
# square-root branch points give |e_n| ~ n^(-3/2) R^(-n)
radius = min((abs(series[n]) * n**1.5)**(-1 / n)
             for n in range(order - 10, order + 1))
for sign in (1, -1):
    inside, outside = 0.7 * radius * sign, 1.4 * radius * sign
    assert abs(polyval(inside, series) - energy(inside)) < 1e-8
    assert abs(polyval(outside, series) - energy(outside)) > 1.0
exact = {n: -math.factorial(n) * series[n] for n in NAMES}

# Ladder energies rounded to a fixed number of decimals
ratio, first_field, decimals = 2.0, 0.0005, 10
eps = 0.5 * 10.0**(-decimals)
rungs = min(6, int(math.log(0.6 * radius / first_field, ratio)) + 1)
assert rungs >= 4
fields = first_field * ratio**np.arange(rungs)
zero = energy(0.0)
plus = np.array([energy(f) for f in fields])
minus = np.array([energy(-f) for f in fields])
zero_r, plus_r, minus_r = (np.round(x, decimals) for x in (zero, plus, minus))

print(f"LiH bond length: {bond:.1f} bohr; basis 6-31G**")
print(f"active orbitals: {n_active}; singlet functions: {len(h_free)}")
print(f"energy error bound eps: {eps:.1e} hartree; ladder ratio: {ratio:.0f}")
print(f"estimated convergence radius R: {radius:.3f} a.u. of field")
print(f"reference dipole mu: {-series[1]:.5f} a.u.")
for n in NAMES:
    print(f"reference {NAMES[n]}: {exact[n]:.6g} a.u.")
print(f"E(0): {zero_r:.10f} hartree")
print("field (a.u.), E(+F), E(-F) (hartree)")
for f, ep, em in zip(fields, plus_r, minus_r):
    print(f"{f:.4f}  {ep:.10f}  {em:.10f}")

# Rounding errors: root-mean-square law, for the stencil without E(0)
rng = np.random.default_rng(7)
h = rng.uniform(0.10 * radius, 0.15 * radius, 4000)
sample_fields = np.array([h, ratio * h])
sample_plus = polyval(sample_fields, series)
sample_minus = polyval(-sample_fields, series)
clean = difference_column(3, sample_fields, ratio, 0.0,
                          sample_plus, sample_minus)[0]
rough = difference_column(3, sample_fields, ratio, 0.0,
                          np.round(sample_plus, decimals),
                          np.round(sample_minus, decimals))[0]
rms = np.sqrt(np.mean(((rough - clean) * h**3)**2))
rms_law = eps / math.sqrt(3) * np.linalg.norm(energy_weights(3, 0, ratio))
assert abs(rms / rms_law - 1) < 0.06
print(f"beta rms noise times h^3, measured: {rms:.3e}, law: {rms_law:.3e} a.u.")

# Optimal smallest fields and error bounds
print("optimum: m, A, h* (a.u.), top field/R, bound, bound from energies (a.u.)")
for n in NAMES:
    bounds = []
    for m in (0, 1, 2):
        amp = np.abs(energy_weights(n, m, ratio)).sum()
        c = truncation_coefficient(n, m, ratio, series)
        h_best, b_best = optimum(n, m, c, amp, eps)
        trial = h_best * ratio**np.arange(rung_count(n, m))
        column = difference_column(n, trial, ratio, zero,
                                   np.array([energy(f) for f in trial]),
                                   np.array([energy(-f) for f in trial]))
        direct = (abs(romberg(column, ratio)[m][0] - exact[n])
                  + amp * eps / h_best**n)
        if m == 0:
            assert abs(direct / b_best - 1) < 0.10
        bounds.append(direct)
        print(f"{NAMES[n]:5s} {m} {amp:6.2f} {h_best:.3e} "
              f"{trial[-1] / radius:.2f} {b_best:.2e} {direct:.2e}")
    assert bounds[2] < bounds[0]

# Romberg tables and selection of an entry without the reference values;
# the range of the ladder does rely on R, estimated from the reference series
selected = {}
for n in NAMES:
    table = romberg(difference_column(n, fields, ratio, zero_r,
                                      plus_r, minus_r), ratio)
    clean_table = romberg(difference_column(n, fields, ratio, zero,
                                            plus, minus), ratio)
    candidates = []
    for m, column in enumerate(table):
        amp = np.abs(energy_weights(n, m, ratio)).sum()
        for k, value in enumerate(column):
            noise = amp * eps / fields[k]**n
            assert abs(value - clean_table[m][k]) <= 1.01 * noise
            if m > 0:
                estimate = abs(value - table[m - 1][k + 1]) + noise
                candidates.append((estimate, m, k, value))
    selected[n] = min(candidates)
    print(f"{NAMES[n]} table (a.u.): smallest field, then m = 0, 1, 2, 3")
    digits = {2: 5, 3: 3, 4: 0}[n]
    for k in range(len(table[0])):
        row = [table[m][k] for m in range(min(4, len(table)))
               if k < len(table[m])]
        print(f"{fields[k]:.4f} " + " ".join(f"{x:.{digits}f}" for x in row))

for n in NAMES:
    estimate, m, k, value = selected[n]
    error = value - exact[n]
    assert abs(error) <= estimate
    print(f"selected {NAMES[n]}: {value:.7g} a.u., m={m}, h={fields[k]:.4f}, "
          f"estimate {estimate:.1e}, error {error:.1e}")

hartree = constants.physical_constants["Hartree energy"][0]
a0 = constants.physical_constants["Bohr radius"][0]
si = [selected[n][3] * (constants.e * a0)**n / hartree**(n - 1) for n in NAMES]
print(f"SI alpha {si[0]:.4e} C^2 m^2/J, beta {si[1]:.4e} C^3 m^3/J^2")
print(f"SI gamma {si[2]:.3e} C^4 m^4/J^3")
sums = [np.abs(romberg(np.eye(4), a)[3][0]).sum() for a in (2.0, math.sqrt(2))]
for a, total in zip((2.0, math.sqrt(2)), sums):
    product = math.prod((a**(2*i) + 1) / (a**(2*i) - 1) for i in (1, 2, 3))
    assert abs(total / product - 1) < 1e-10
print(f"sum |w|, m=3: {sums[0]:.3f} (ratio 2), {sums[1]:.3f} (ratio sqrt 2)")
print("all assertions hold")
```

It prints:

```
LiH bond length: 3.0 bohr; basis 6-31G**
active orbitals: 18; singlet functions: 171
energy error bound eps: 5.0e-11 hartree; ladder ratio: 2
estimated convergence radius R: 0.029 a.u. of field
reference dipole mu: -2.19231 a.u.
reference alpha: 23.1893 a.u.
reference beta: 1218.27 a.u.
reference gamma: 155123 a.u.
E(0): -8.0081479850 hartree
field (a.u.), E(+F), E(-F) (hartree)
0.0005  -8.0070547569  -8.0092470112
0.0010  -8.0059674842  -8.0103516880
0.0020  -8.0038114880  -8.0125774469
0.0040  -7.9995791640  -8.0170911950
0.0080  -7.9914907134  -8.0263456560
0.0160  -7.9776807600  -8.0456422225
beta rms noise times h^3, measured: 4.598e-11, law: 4.564e-11 a.u.
optimum: m, A, h* (a.u.), top field/R, bound, bound from energies (a.u.)
alpha 0   4.00 3.527e-04 0.01 3.22e-03 3.22e-03
alpha 1   5.33 1.183e-03 0.08 2.86e-04 2.86e-04
alpha 2   5.69 1.897e-03 0.26 1.05e-04 1.06e-04
beta  0   3.00 5.172e-04 0.04 2.71e+00 2.71e+00
beta  1   4.12 1.087e-03 0.15 2.81e-01 2.83e-01
beta  2   4.43 1.481e-03 0.41 1.02e-01 1.01e-01
gamma 0  16.00 1.140e-03 0.08 1.42e+03 1.42e+03
gamma 1  21.42 1.820e-03 0.25 1.95e+02 1.98e+02
gamma 2  22.87 2.268e-03 0.63 7.20e+01 4.44e+01
alpha table (a.u.): smallest field, then m = 0, 1, 2, 3
0.0005 23.19240 23.18913 23.18913 23.18913
0.0010 23.20220 23.18919 23.18924 23.18923
0.0020 23.24122 23.18853 23.18935 23.18931
0.0040 23.39931 23.17617 23.19179
0.0080 24.06874 22.94190
0.0160 27.44927
beta table (a.u.): smallest field, then m = 0, 1, 2, 3
0.0005 1219.200 1217.483 1217.438 1217.425
0.0010 1224.350 1218.158 1218.248 1218.245
0.0020 1242.925 1216.818 1218.439
0.0040 1321.245 1192.512
0.0080 1707.444
gamma table (a.u.): smallest field, then m = 0, 1, 2, 3
0.0005 156800 157033 157140 157166
0.0010 156100 155438 155467 155472
0.0020 158088 154998 155150
0.0040 167357 152715
0.0080 211283
selected alpha: 23.18923 a.u., m=4, h=0.0010, estimate 3.7e-04, error -1.1e-04
selected beta: 1218.245 a.u., m=3, h=0.0010, estimate 4.2e-01, error -2.4e-02
selected gamma: 155471.9 a.u., m=3, h=0.0010, estimate 1.5e+03, error 3.5e+02
SI alpha 3.8234e-40 C^2 m^2/J, beta 3.9061e-50 C^3 m^3/J^2
SI gamma 9.694e-60 C^4 m^4/J^3
sum |w|, m=3: 1.949 (ratio 2), 6.429 (ratio sqrt 2)
all assertions hold
```
